\section*{First-Order Nonparabolic Lowering of Subbands in a Hard-Wall Triangular Well}

An electron of band-edge mass $m$, pressed by a constant force $F>0$ against a hard wall at $z=0$, has two parameters in its parabolic Schr\"odinger equation, $\hbar^2/2m$ and $F$. They form one energy and one length,
\begin{equation}
\varepsilon_F=\left(\frac{\hbar^2F^2}{2m}\right)^{1/3},\qquad \ell=\frac{\varepsilon_F}{F},
\end{equation}
so every subband edge has the form $E=a\,\varepsilon_F$, with $a$ a pure number. Let the band now be weakly nonparabolic, with a parameter $\alpha$ of dimension inverse energy. A shift linear in $\alpha$ must be a number times $\alpha\varepsilon_F^2$, and hence a number times $\alpha E^2$. Dimensions alone allow that number to differ from subband to subband. The calculation below shows that it is $-1/5$ for each of them:
\begin{equation}
E_\alpha=E-\tfrac15\,\alpha E^2+o(\alpha). \label{result}
\end{equation}
Here $E_\alpha$ is the edge with nonparabolicity, at zero in-plane momentum, and $E$ is the parabolic edge at the same $F$ and $m$.

The dispersion relation applies to the kinetic energy $\varepsilon$ measured from the local band edge, which lies at $V(z)=Fz$. With $T=p^2/2m$ it reads $\varepsilon(1+\alpha\varepsilon)=T$, and its positive root is
\begin{equation}
\varepsilon=f(T)=\frac{\sqrt{1+4\alpha T}-1}{2\alpha}=\frac{2T}{1+\sqrt{1+4\alpha T}}=T-\alpha T^2+\dots
\end{equation}
The Hamiltonian is $H_\alpha=f(T)+Fz$. The operator $T$ acts on functions that vanish at the wall, and $f(T)$ multiplies each wave $\sin kz$ by $f(\hbar^2k^2/2m)$. If the dispersion relation were applied to the total energy instead, $E_\alpha(1+\alpha E_\alpha)=E$ would give the shift $-\alpha E^2$. That is correct in a flat well between two hard walls, where $V=0$ and the whole energy is kinetic. In the triangular well part of the energy is potential, and the shift is smaller.

One is tempted to treat $-\alpha T^2$ as an ordinary perturbation. However, $T-\alpha T^2$ tends to minus infinity at large momentum, so the truncated Hamiltonian has no ground state. The full function $f$ can be kept until the limit is taken. Since $H_\alpha\psi_\alpha=E_\alpha\psi_\alpha$ and $H_0\psi_0=E\psi_0$, letting both Hermitian operators act on $\psi_0$ and subtracting gives
\begin{equation}
(E_\alpha-E)\langle\psi_0|\psi_\alpha\rangle
=\langle (f(T)-T)\psi_0|\psi_\alpha\rangle
=-\alpha\langle f(T)^2\psi_0|\psi_\alpha\rangle . \label{overlap}
\end{equation}
The last step is the dispersion relation itself, $f-T=-\alpha f^2$. For $\alpha\to0$, $f^2$ rises to $T^2$ at each momentum and never exceeds it. Therefore $f(T)^2\psi_0\to T^2\psi_0$, provided that $T^2\psi_0$ is normalizable. If also $\psi_\alpha\to\psi_0$, then
\begin{equation}
\left.\frac{dE_\alpha}{d\alpha}\right|_{\alpha=0^+}=-\langle\psi_0|T^2|\psi_0\rangle . \label{slope}
\end{equation}

The first proviso concerns the wall. In the scaled coordinate $x=z/\ell$ the parabolic equation is $\psi_0''=(x-a)\psi_0$. Two further differentiations give $\psi_0''''=2\psi_0'+(x-a)^2\psi_0$. Since $\psi_0(0)=0$, it follows that $\psi_0''(0)=0$ and $\psi_0''''(0)=2\psi_0'(0)$. Repeated integration by parts then yields, at large scaled wavenumber $k$,
\begin{equation}
\int_0^\infty\psi_0\sin kx\,dx=\frac{\psi_0(0)}{k}-\frac{\psi_0''(0)}{k^3}+\frac{\psi_0''''(0)}{k^5}-\dots
=\frac{2\psi_0'(0)}{k^5}+\dots
\end{equation}
The norm of $T^2\psi_0$ involves $\int k^8k^{-10}dk$, which converges at large $k$. The vanishing of $\psi_0$ and $\psi_0''$ at the wall also means that no boundary term separates $\langle T^2\rangle$ from the squared norm of $T\psi_0$.

The second proviso follows from compactness. Number the parabolic levels $E_1<E_2<\dots$; they are distinct because the equation has one decaying solution at each energy. Since $f(T)\le T$, the min--max principle gives $E_{j,\alpha}\le E_j$. At fixed $T$, $f$ grows as $\alpha$ falls, so for $\alpha\le\alpha_0$ the first $n$ states have bounded averages of both $Fz$ and $f_{\alpha_0}(T)$. They can escape neither to large distance nor to large momentum, and a sequence with $\alpha\to0$ contains a convergent subsequence with orthonormal limits. Taking the matrix element of $H_\alpha$ between any parabolic eigenfunction $\phi_k$ and such a state, and letting $\alpha\to0$, gives $E_k\langle\phi_k|\psi\rangle=e\langle\phi_k|\psi\rangle$, where $\psi$ and $e$ are the limits. Hence $\psi$ is a parabolic eigenfunction with energy $e$. The $n$ limits are different eigenfunctions, in order of energy, with $e_j\le E_j$; they can only be the lowest $n$. With a suitable choice of phase, $\psi_\alpha\to\psi_0$.

It remains to find $\langle T^2\rangle$. The parabolic equation gives $T\psi_0=(E-V)\psi_0$, so
\begin{equation}
\langle T^2\rangle=\|T\psi_0\|^2=\langle(E-V)^2\rangle .
\end{equation}
With $s=x-a$, the decaying solution is the Airy function $A(s)=\mathrm{Ai}(s)$, which obeys $A''=sA$. The wall lies at $s=-a$ and requires $A(-a)=0$. Moreover $E-V=\varepsilon_F(a-x)=-\varepsilon_Fs$, so the averages of $s$ and $s^2$ are needed. Three antiderivatives supply them:
\begin{align}
\int A^2ds&=sA^2-A'^2,\\
3\int sA^2ds&=s^2A^2-sA'^2+AA',\\
5\int s^2A^2ds&=s^3A^2-s^2A'^2+2sAA'-A^2 .
\end{align}
Each is verified by differentiating its right-hand side and replacing $A''$ by $sA$:
\begin{align}
&A^2+2sAA'-2sAA'=A^2,\\
&2sA^2+2s^2AA'-A'^2-2s^2AA'+A'^2+sA^2=3sA^2,\\
&3s^2A^2+2s^3AA'-2sA'^2-2s^3AA'\nonumber\\
&\quad+2AA'+2sA'^2+2s^2A^2-2AA'=5s^2A^2 .
\end{align}
At $s\to\infty$ all terms vanish. At the lower limit only the terms in $A'^2$ survive, and the value there is subtracted. With $D=A'(-a)$, the three definite integrals are
\begin{equation}
\int_{-a}^{\infty}A^2ds=D^2,\quad
\int_{-a}^{\infty}sA^2ds=-\frac{a}{3}D^2,\quad
\int_{-a}^{\infty}s^2A^2ds=\frac{a^2}{5}D^2 .
\end{equation}
Division by the first gives $\langle s\rangle=-a/3$ and $\langle s^2\rangle=a^2/5$, or
\begin{equation}
\langle T\rangle=\frac E3,\qquad \langle T^2\rangle=\frac{E^2}{5}. \label{moments}
\end{equation}
Inserting the second average in Eq.~(\ref{slope}) proves Eq.~(\ref{result}). Diagonalization of $f(T)+Fz$ in a sine basis gives $0.200000$ for minus the initial slope divided by $E^2$, for each of the three lowest subbands. When $\alpha\varepsilon_F$ is halved from $10^{-3}$ to $5\times10^{-4}$, what remains of the lowest level's shift after the linear term is removed falls by a factor 3.99, as a quadratic remainder should.

The fraction one fifth has a classical meaning. Under a constant force the momentum changes uniformly in time. Over one bounce it runs from $p_0$ to $-p_0$, where $p_0^2/2m=E$. With $p=p_0r$ and $r$ uniformly distributed between $-1$ and $1$, the time averages are
\begin{equation}
\overline T=\frac E2\int_{-1}^{1}r^2dr=\frac E3,\qquad
\overline{T^2}=\frac{E^2}{2}\int_{-1}^{1}r^4dr=\frac{E^2}{5}.
\end{equation}
The quantum averages in Eq.~(\ref{moments}) equal these for every subband, including the lowest. The electron spends much of its time near the turning point, where its kinetic energy is small and the band is nearly parabolic.

The semiclassical limit also shows how soon the linear law begins to fail. The local momentum obeys $p^2/2m=u(1+\alpha u)$ with $u=E_\alpha-V$. At leading semiclassical order a given subband keeps the same phase integral $\int p\,dz$ when $\alpha$ is switched on. Since $dz=-du/F$ and $F$ is fixed,
\begin{equation}
\int_0^{E_\alpha}\sqrt{u(1+\alpha u)}\,du=\int_0^E\sqrt u\,du=\tfrac23E^{3/2}.
\end{equation}
Expanding $\sqrt{1+\alpha u}=1+\alpha u/2-\alpha^2u^2/8+\dots$, integrating, and multiplying by $3/2$ gives
\begin{equation}
E_\alpha^{3/2}+\tfrac{3}{10}\alpha E_\alpha^{5/2}-\tfrac{3}{56}\alpha^2E_\alpha^{7/2}+\dots=E^{3/2}.
\end{equation}
Put $y=\alpha E$ and $E_\alpha=E(1-y/5+cy^2+\dots)$. The terms linear in $y$ cancel, since $\frac32(-\frac15)+\frac3{10}=0$. The quadratic terms require
\begin{equation}
\tfrac32c+\tfrac38\cdot\tfrac1{25}-\tfrac3{10}\cdot\tfrac52\cdot\tfrac15-\tfrac3{56}=0,
\qquad c=\tfrac{22}{175}\approx0.126 .
\end{equation}
The next correction is thus upward, and the linear law overstates the lowering. Relative to the first-order shift, the excess is about $5c\,\alpha E\approx0.63\,\alpha E$ in this approximation.

Motion along the interface adds a parabolic energy $K=\hbar^2k_\parallel^2/2m$. For an isotropic band, $T$ is replaced by $T+K$ inside $f$. The argument that led to Eq.~(\ref{slope}) then gives the first-order shift
\begin{equation}
-\alpha\langle(T+K)^2\rangle=-\alpha\left(\frac{E^2}{5}+\frac{2EK}{3}+K^2\right). \label{inplane}
\end{equation}
The slope of the total energy with respect to $K$, taken at $K=0$, is $1-2\alpha E/3$. The in-plane mass at the subband edge is its inverse times $m$, that is $m(1+2\alpha E/3)$ to first order. In bulk the corresponding factor is $dT/d\varepsilon=1+2\alpha\varepsilon$, and the two agree if $\varepsilon$ is set to the mean kinetic energy $E/3$.

A dispersion relation does not by itself fix the order of $p$ and $z$ in an effective Hamiltonian. Two other equations in use are
\begin{equation}
-\frac{\hbar^2}{2m}\psi''=u(1+\alpha u)\psi,\qquad
-\frac{\hbar^2}{2m}\left(\frac{\psi'}{1+\alpha u}\right)'=u\psi ,
\end{equation}
again with $u=E_\alpha-V$ and $\psi(0)=0$. In the first, take the overlap with $\psi_0$ and move $T$ onto $\psi_0$. This leaves $0=(E_\alpha-E)\langle\psi_0|\psi\rangle+\alpha\langle\psi_0|u^2|\psi\rangle$, so the first-order shift is again $-\alpha\langle(E-V)^2\rangle$. In the second, $1/(1+\alpha u)\approx1-\alpha u$ gives the shift $-\alpha(\hbar^2/2m)\int u\psi_0'^2dz$, now with $u=E-V$. Integration by parts, with $\psi_0=0$ at the wall and $u'=-F$, yields
\begin{equation}
\frac{\hbar^2}{2m}\int u\psi_0'^2dz
=\frac{\hbar^2}{2m}\left(F\int\psi_0\psi_0'dz-\int u\psi_0\psi_0''dz\right)
=\int u^2\psi_0^2dz .
\end{equation}
The integral of $\psi_0\psi_0'$ vanishes because $\psi_0^2/2$ is zero at both ends. All three forms therefore share the coefficient $1/5$ for a linear potential and a hard wall. The last two are meant for the region before $u=-1/\alpha$, where the conduction-band description breaks down; for small $\alpha$ this point lies deep in the decaying tail.

For numbers, take rough round values in the regime of an n-channel In$_{0.53}$Ga$_{0.47}$As transistor under an Al$_2$O$_3$ insulator, far below threshold: $m=0.043\,m_0$, where $m_0$ is the free-electron mass, $\alpha=1.2$ eV$^{-1}$, and a field of 0.20 MV/cm, so that $F=0.020$ eV/nm. Then $\varepsilon_F=70.77$ meV and $\ell=0.07077/0.020=3.54$ nm. The first Airy root, $a=2.3381$, gives $E=2.3381\times70.77=165.5$ meV, and
\begin{equation}
-\frac{\alpha E^2}{5}=-\frac{1.2\times(0.1655)^2}{5}\ \mathrm{eV}=-6.6\ \mathrm{meV}.
\end{equation}
The second root, 4.0879, gives $E=289.3$ meV and a shift of $-20.1$ meV. At fixed field, the spacing of the two subbands falls from 123.8 to 110.3 meV at first order. To first order, the in-plane mass at the first edge rises to $0.043\,(1+2\times0.1986/3)\,m_0=0.0487\,m_0$.

Solved with the full function $f$, the shifts are $-5.7$ and $-16.6$ meV. The linear law thus overstates the lowering by 14\% and 18\% of its own value. The semiclassical estimate $0.63\,\alpha E$, with $\alpha E=0.199$ and 0.347, gives 12.5\% and 22\%. For $f(T)+Fz$ the value $c=22/175$ is reached only by high subbands; the second-order coefficient is 0.184 for the first and 0.137 for the second. The closeness of 12.5\% to 14\% is therefore partly accidental: too small a $c$ is compensated by the omitted higher orders. For the first subband the three operator orderings give levels between 159.5 and 159.8 meV. Their spread is small beside the nonparabolic shift.

Of the corrections estimated here, the largest comes from replacing the hard wall by a finite barrier. With a finite barrier of 2.2 eV and a barrier mass $m_b=0.25\,m_0$, both rough, continuity of $\psi$ and of $\psi'$ divided by the mass gives $\psi(0)=[m_b/(m\kappa)]\psi'(0)$, where $\kappa$ is the decay constant in the insulator. The light channel mass makes this length large. For a parabolic channel and a flat barrier the level falls by 28 meV, over four times the nonparabolic shift. The coefficient $1/5$ was derived for $\psi(0)=0$ and does not survive this change of boundary condition. If the channel mass in the matching condition is the energy-dependent $m(1+\alpha E_\alpha)$, as the second of the two equations above requires, the length $\psi(0)/\psi'(0)$ becomes shorter. This raises the level by 3.1 meV in the present example. With the finite barrier the nonparabolic lowering is then 1.8 meV, against 4.9 meV for matching with the band-edge mass, and the first-order coefficient is about 0.09 against 0.25. Equation~(\ref{result}) isolates one correction; it does not predict the absolute level of the device.

The depletion charge also bends the potential. For an acceptor density of $3\times10^{17}$ cm$^{-3}$ the depletion width is $W=51$ nm, and the potential energy is $Fz-Fz^2/2W$. From Eq.~(\ref{moments}), $\langle V\rangle=2E/3$ and $\langle V^2\rangle=E^2(\frac15-1+\frac43)=8E^2/15$. The first-order shift is therefore $-F\langle z^2\rangle/2W=-4E^2/(15FW)=-7.1$ meV, about as large as the nonparabolic one. The image potential of the interface alone, with the insulator taken as infinitely thick, adds $+1.3$ meV. The attraction to a metal gate acts in the opposite direction and, with relative permittivities of 13.9 and 9, outweighs it for any oxide thinner than about 16 nm; at 5 nm the net image shift is $-1.6$ meV. At 300 K, $k_BT=25.9$ meV, and an electron with $K=k_BT$ is lowered by a further 4.2 meV according to the first-order Eq.~(\ref{inplane}), or 3.5 meV with the full function $f$. A rough mobility of 3000 cm$^2$/Vs implies a broadening $\hbar/\tau=9$ meV, so the shift moves the centre of a level that is broader than the shift itself.

Other effects are small in this regime. The inversion density is about $3\times10^6$ cm$^{-2}$ for the parabolic hard-wall level and a depletion region with a sharp edge. In reality the hole density falls off gradually at that edge, which at fixed surface field adds about $k_BT$ to the band bending. Together with the lowering of the level by the corrections above, this raises the inversion density about tenfold. The depletion density is $1.5\times10^{12}$ cm$^{-2}$, so the electrons neither fill the subband nor screen the field. The inversion density is also far below that of a conducting channel, roughly $10^{12}$ cm$^{-2}$ or more, where the well must be found self-consistently. Leakage through 5 nm of oxide, thick for a scaled gate, broadens the level by an estimated $10^{-17}$ eV; the estimate moves between about $10^{-15}$ and $10^{-18}$ eV as $m_b$ goes from $0.2$ to $0.3\,m_0$, and is negligible throughout. The band bending, 0.51 eV for the sharp edge and about 0.54 eV with $k_BT$ added, is less than the 0.74 eV gap, so a carrier cannot gain enough energy from it for impact ionization. The parabolic hard-wall subband lies 0.39 eV above the bulk valence edge. The added bending and the lowering of the level reduce this to about 0.33 eV, which still excludes elastic interband tunnelling into it. The satellite valleys begin about 0.33 eV above the parabolic first subband, and slightly further above the lowered one. Strain and spin splitting are not included. In a thin-body transistor whose back barrier comes within a few $\ell$ of the gate, the well is no longer triangular and the averages in Eq.~(\ref{moments}) must be recomputed. The numerical output lists the input values used here.

\section*{Computed results}
\begin{verbatim}
TESTS (dimensionless)
<T^2>/E^2, quadrature, n=1: 0.20000000
classical average T^2/E^2: 0.20000000
-slope/E^2, n=1,2,3: [0.2 0.2 0.2]
remainder ratio on halving alpha: 3.9893
scaled k^5 wall amplitude, k=25.13: 2.0224
INPUTS (rough round values)
mass: 0.043 m0; alpha: 1.20 /eV
field: 0.20 MV/cm; temperature: 300 K
gap: 0.74 eV; valley separation: 0.50 eV
permittivities, channel/oxide: 13.9, 9.0
acceptors: 3.0e+17 cm^-3; hole mass: 0.45 m0
barrier: 2.20 eV; barrier mass: 0.25 m0
oxide: 5.0 nm; mobility: 3000 cm2/Vs
SUBBANDS
Airy energy: 70.768 meV; length: 3.5384 nm
n=1: Airy root a = 2.338107
  parabolic E: 165.464 meV; alpha E: 0.1986
  first-order shift: -6.571 meV
  first-order level: 158.893 meV
  all-order level: 159.783 meV
  all-order shift: -5.681 meV
n=2: Airy root a = 4.087949
  parabolic E: 289.297 meV; alpha E: 0.3472
  first-order shift: -20.086 meV
  first-order level: 269.211 meV
  all-order level: 272.737 meV
  all-order shift: -16.560 meV
parabolic spacing: 123.833 meV
first-order spacing: 110.318 meV
n=1 first-order edge mass: 0.04869 m0
NEGLECTED EFFECTS, n=1
local-wavenumber ordering, level: 159.495 meV
position-dependent-mass ordering, level: 159.800 meV
barrier penetration shift: -28.13 meV
depletion-curvature shift: -7.13 meV
image-potential shift: 1.31 meV
thermal energy kT: 25.85 meV
extra nonparabolic shift at K=kT: -4.22 meV
collision broadening hbar/tau: 8.97 meV
oxide field: 0.309 MV/cm
gate-leakage width, estimate: 1.29e-17 eV
depletion density: 1.536e+12 cm^-2
inversion density: 2.891e+06 cm^-2
depletion width: 51.21 nm; bending: 0.512 eV
subband above Fermi level: 0.310 eV
subband above bulk valence edge: 0.393 eV
satellite valley edge above n=1: 0.335 eV
\end{verbatim}
